# Morse parameters of an isolated silanol stretch from two infrared lines: a program that tests the result

```python
"""
Result under test: for a Morse oscillator with lines nu1 (v=0->1) and
nu2 (v=0->2), the harmonic wavenumber is we = 3*nu1 - nu2 and the
anharmonicity constant is X = we*xe = (2*nu1 - nu2)/2.
Morse potential: V(x) = D*(1 - exp(-a*x))**2, x = bond displacement.
Energies / (h c) are in cm^-1, lengths in angstrom, masses in kg.
K = hbar^2/(2 mu h c) is in cm^-1 angstrom^2; lam = we/(2 X).
The lines are inputs; the sizes of the perturbations are chosen.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import fsolve

HC = const.h * const.c * 100.0       # joule per cm^-1
ANGSTROM = 1e-10
EV_PER_CM = HC / const.e
nu1, nu2 = 3750.0, 7325.0
mass_h = 1.008 * const.atomic_mass
mass_o = 15.999 * const.atomic_mass
mu_pair = mass_h * mass_o / (mass_h + mass_o)


def extract(fundamental, overtone):
    return 3 * fundamental - overtone, (2 * fundamental - overtone) / 2


def kinetic_constant(mu):
    return const.hbar**2 / (2 * mu * HC * ANGSTROM**2)


dx = 0.02
grid = np.arange(-0.6, 2.2, dx)
offset = np.subtract.outer(np.arange(grid.size), np.arange(grid.size))
safe_offset = np.where(offset == 0, 1, offset)
sinc_kinetic = np.where(offset == 0, np.pi**2 / 3, 2.0 / safe_offset**2)
sinc_kinetic = sinc_kinetic * np.where(offset % 2 == 0, 1.0, -1.0) / dx**2


def lines_from_ground(potential, mu):
    """Transitions 0->1, 0->2, 0->3 from diagonalization on the grid."""
    hamiltonian = kinetic_constant(mu) * sinc_kinetic
    hamiltonian = hamiltonian + np.diag(potential(grid))
    levels = eigh(hamiltonian, eigvals_only=True, subset_by_index=[0, 3])
    return levels[1:] - levels[0]


def morse(depth, a, quartic=0.0):
    def potential(x):
        y = 1 - np.exp(-a * x)
        return depth * (y**2 + quartic * y**4)
    return potential


def harmonic_from_curvature(potential, mu, h=3e-4):
    """Classical small-vibration wavenumber from the second derivative."""
    curvature = (potential(h) - 2 * potential(0.0) + potential(-h)) / h**2
    force_constant = curvature * HC / ANGSTROM**2
    return np.sqrt(force_constant / mu) / (2 * np.pi * const.c * 100)


we, X = extract(nu1, nu2)
depth = we**2 / (4 * X)
lam = we / (2 * X)

# Fit the potential to the two lines without using the level formula.
fits = {}
for name, mu in (("free O-H pair", mu_pair), ("clamped oxygen", mass_h)):
    def mismatch(p, mu=mu):
        found = lines_from_ground(morse(4e4 * p[0], 2 * p[1]), mu)
        return [found[0] / nu1 - 1, found[1] / nu2 - 1]
    solution, info, status, message = fsolve(mismatch, [1.2, 1.0],
                                             full_output=True)
    assert status == 1, message
    fit_depth, fit_a = 4e4 * solution[0], 2 * solution[1]
    fit_we = harmonic_from_curvature(morse(fit_depth, fit_a), mu)
    fit_X = kinetic_constant(mu) * fit_a**2
    # tolerances cover the root search and the finite difference
    assert abs(fit_we - we) < 0.05
    assert abs(fit_X - X) < 0.02
    assert abs(fit_depth / depth - 1) < 3e-4
    fits[name] = (fit_we, fit_X, fit_a)

# Terminating polynomial solutions in the variable z = 2 lam exp(-a x).
z = sp.symbols("z", positive=True)
lam_exact = sp.Rational(157, 7)
assert abs(float(lam_exact) - lam) < 1e-12
for v in range(4):
    s = lam_exact - v - sp.Rational(1, 2)
    coefficient, polynomial = sp.Integer(1), sp.Integer(0)
    for k in range(v + 1):
        polynomial += coefficient * z**k
        coefficient *= sp.Integer(k - v) / ((k + 1) * (k + 1 + 2 * s))
    psi = z**s * sp.exp(-z / 2) * polynomial
    twice = z * sp.diff(z * sp.diff(psi, z), z)
    residual = twice - (s**2 - lam_exact * z + z**2 / 4) * psi
    for point in (11, 37, 53):
        size = abs(sp.N((z**2 * psi).subs(z, point), 40))
        assert abs(sp.N(residual.subs(z, point), 40)) < 1e-20 * size

# Forward check and prediction of the second overtone.
a_pair = np.sqrt(X / kinetic_constant(mu_pair))
numeric_lines = lines_from_ground(morse(depth, a_pair), mu_pair)
nu3 = 3 * we - 12 * X
assert np.allclose(numeric_lines, [nu1, nu2, nu3], atol=0.01, rtol=0)

# Worst combination of line-reading errors.
err1, err2 = 2.0, 5.0
corners = [extract(nu1 + i * err1, nu2 + j * err2)
           for i, j in itertools.product((-1, 1), repeat=2)]
we_error = max(abs(c[0] - we) for c in corners)
X_error = max(abs(c[1] - X) for c in corners)
assert np.isclose(we_error, 3 * err1 + err2)
assert np.isclose(X_error, err1 + err2 / 2)

# Bond potentials that are not Morse but have the same curvature.
shape_results = []
for b in (-0.05, 0.05):
    potential = morse(depth, a_pair, b)
    true_we = harmonic_from_curvature(potential, mu_pair)
    assert abs(true_we - we) < 0.01
    found = lines_from_ground(potential, mu_pair)
    shape_we, shape_X = extract(found[0], found[1])
    true_depth = depth * (1 + b)
    shape_depth = shape_we**2 / (4 * shape_X)
    assert abs(shape_we / true_we - 1) < abs(shape_depth / true_depth - 1)
    shape_results.append((b, found[0], found[1], shape_we, shape_X,
                          shape_depth, true_depth))

# Overtone repelled by a dark state above it.
gap, coupling = 100.0, 20.0
mixed = np.linalg.eigvalsh([[nu2, coupling], [coupling, nu2 + gap]])
push = nu2 - mixed[0]
res_we, res_X = extract(nu1, mixed[0])
assert push > 0
assert np.isclose(res_we - we, push) and np.isclose(res_X - X, push / 2)

print(f"Input fundamental: {nu1:.0f} cm^-1")
print(f"Input first overtone: {nu2:.0f} cm^-1")
print(f"Twice the fundamental: {2 * nu1:.0f} cm^-1")
print(f"Overtone deficit 2*nu1-nu2: {2 * nu1 - nu2:.1f} cm^-1")
print(f"Anharmonicity constant X: {X:.1f} cm^-1 = {1e3*X*EV_PER_CM:.2f} meV")
print(f"Harmonic wavenumber we: {we:.1f} cm^-1 = {we*EV_PER_CM:.4f} eV")
print(f"Dimensionless xe = X/we: {X / we:.5f}")
print(f"Parameter lam: {lam:.4f}")
print(f"Zero-point level G(0): {we / 2 - X / 4:.3f} cm^-1")
print(f"Morse depth D: {depth:.0f} cm^-1 = {depth * EV_PER_CM:.3f} eV")
print(f"Masses H, O: {mass_h/const.atomic_mass:.3f}, "
      f"{mass_o/const.atomic_mass:.3f} u")
for name, (fit_we, fit_X, fit_a) in fits.items():
    print(f"Fit, {name}: we {fit_we:.2f} cm^-1, X {fit_X:.3f} cm^-1")
    print(f"  range parameter a: {fit_a:.4f} 1/angstrom")
print(f"Second overtone, formula: {nu3:.1f} cm^-1")
print(f"Lines by diagonalization: {numeric_lines[0]:.2f}, "
      f"{numeric_lines[1]:.2f}, {numeric_lines[2]:.2f} cm^-1")
print(f"Reading errors nu1, nu2: {err1:.0f}, {err2:.0f} cm^-1")
print(f"  worst error of we: {we_error:.1f} cm^-1")
print(f"  worst error of X: {X_error:.1f} cm^-1")
for b, f1, f2, swe, sX, sD, tD in shape_results:
    print(f"Non-Morse shape b = {b:+.2f}: lines {f1:.1f}, {f2:.1f} cm^-1")
    print(f"  extracted we {swe:.1f}, X {sX:.2f} cm^-1")
    print(f"  error of we: {swe - we:+.1f} cm^-1")
    print(f"  depth extracted {sD:.0f}, true {tD:.0f} cm^-1")
    print(f"  relative depth error: {100 * (sD / tD - 1):+.1f} %")
print(f"Dark state gap, coupling: {gap:.0f}, {coupling:.0f} cm^-1")
print(f"  overtone pushed down by: {push:.2f} cm^-1")
print(f"  resulting errors of we, X: {res_we-we:+.2f}, {res_X-X:+.2f} cm^-1")
print(f"Hot band 1->2: {nu2 - nu1:.0f} cm^-1")
for temperature in (300.0, 673.0):
    ratio = np.exp(-nu1 * HC / (const.k * temperature))
    print(f"Population ratio v=1/v=0 at {temperature:.0f} K: {ratio:.2e}")
print("OK")
```

Printed output:

```
Input fundamental: 3750 cm^-1
Input first overtone: 7325 cm^-1
Twice the fundamental: 7500 cm^-1
Overtone deficit 2*nu1-nu2: 175.0 cm^-1
Anharmonicity constant X: 87.5 cm^-1 = 10.85 meV
Harmonic wavenumber we: 3925.0 cm^-1 = 0.4866 eV
Dimensionless xe = X/we: 0.02229
Parameter lam: 22.4286
Zero-point level G(0): 1940.625 cm^-1
Morse depth D: 44016 cm^-1 = 5.457 eV
Masses H, O: 1.008, 15.999 u
Fit, free O-H pair: we 3925.00 cm^-1, X 87.500 cm^-1
  range parameter a: 2.2185 1/angstrom
Fit, clamped oxygen: we 3925.00 cm^-1, X 87.500 cm^-1
  range parameter a: 2.2874 1/angstrom
Second overtone, formula: 10725.0 cm^-1
Lines by diagonalization: 3750.00, 7325.00, 10725.00 cm^-1
Reading errors nu1, nu2: 2, 5 cm^-1
  worst error of we: 11.0 cm^-1
  worst error of X: 4.5 cm^-1
Non-Morse shape b = -0.05: lines 3737.2, 7287.0 cm^-1
  extracted we 3924.6, X 93.70 cm^-1
  error of we: -0.4 cm^-1
  depth extracted 41093, true 41815 cm^-1
  relative depth error: -1.7 %
Non-Morse shape b = +0.05: lines 3762.7, 7362.4 cm^-1
  extracted we 3925.6, X 81.45 cm^-1
  error of we: +0.6 cm^-1
  depth extracted 47297, true 46217 cm^-1
  relative depth error: +2.3 %
Dark state gap, coupling: 100, 20 cm^-1
  overtone pushed down by: 3.85 cm^-1
  resulting errors of we, X: +3.85, +1.93 cm^-1
Hot band 1->2: 3575 cm^-1
Population ratio v=1/v=0 at 300 K: 1.55e-08
Population ratio v=1/v=0 at 673 K: 3.30e-04
OK
```
